# Uniform 90-degree polarization rotation in BaTiO3: barrier and thermal cell number: verification in Python

```python
"""Uniform 90-degree rotation barrier of BaTiO3 at 300 K.

Result under test: for a stress-free, short-circuited, uniformly polarized
particle the lowest pass between tetragonal states is a monoclinic saddle.
With P1^2 = s + d, P2^2 = s - d, P3 = 0, q = d^2 the free energy density is
    f = F(s) + A(s) q + B q^2,
and the saddle obeys q = -A/(2B), F' - A A'/(2B) = 0.
The barrier of N cells equals kT at N* = kT / (v * barrier density).
Symbols: P polarization (C/m^2), f free energy density (J/m^3),
v cell volume (m^3), a... Landau coefficients (SI), T temperature (K).
"""
import numpy as np
import sympy as sp
from numpy.polynomial import Polynomial
from scipy import constants as const
from scipy.integrate import dblquad
from scipy.ndimage import label
from scipy.optimize import brentq, minimize_scalar

NAMES = ["a1", "a11", "a12", "a111", "a112", "a123",
         "a1111", "a1112", "a1122", "a1123"]
SLOPE_A1 = 4.124e5          # J m/(C^2 K), eighth-order set
T_ZERO = 115.0 + 273.15     # K, where a1 vanishes


def eighth_order_set(T):
    return dict(zip(NAMES, [SLOPE_A1 * (T - T_ZERO), -2.097e8, 7.974e8,
                            1.294e9, -1.950e9, -2.500e9,
                            3.863e10, 2.529e10, 1.637e10, 1.367e10]))


def sixth_order_set(T):
    return dict(zip(NAMES, [3.34e5 * (T - 381), 4.69e6 * (T - 393) - 2.02e8,
                            3.230e8, -5.52e7 * (T - 393) + 2.76e9,
                            4.47e9, 4.91e9, 0.0, 0.0, 0.0, 0.0]))


def free_energy(P, c):
    """Full cubic polynomial in the three components of P."""
    x, y, z = P[0]**2, P[1]**2, P[2]**2
    return (c["a1"] * (x + y + z) + c["a11"] * (x**2 + y**2 + z**2)
            + c["a12"] * (x*y + y*z + z*x)
            + c["a111"] * (x**3 + y**3 + z**3)
            + c["a112"] * (x**2*(y + z) + y**2*(z + x) + z**2*(x + y))
            + c["a123"] * x*y*z
            + c["a1111"] * (x**4 + y**4 + z**4)
            + c["a1112"] * (x**3*(y + z) + y**3*(z + x) + z**3*(x + y))
            + c["a1122"] * (x**2*y**2 + y**2*z**2 + z**2*x**2)
            + c["a1123"] * (x**2*y*z + y**2*z*x + z**2*x*y))


def reduced_coefficients(c):
    """Coefficient lists (rising powers of s) of F and A, and the number B."""
    F = [0, 2*c["a1"], 2*c["a11"] + c["a12"], 2*(c["a111"] + c["a112"]),
         2*c["a1111"] + 2*c["a1112"] + c["a1122"]]
    A = [2*c["a11"] - c["a12"], 6*c["a111"] - 2*c["a112"],
         12*c["a1111"] - 2*c["a1122"]]
    B = 2*c["a1111"] - 2*c["a1112"] + c["a1122"]
    return F, A, B


def positive_roots(poly):
    r = poly.roots()
    return [v.real for v in r if abs(v.imag) < 1e-9 and v.real > 0]


def tetragonal_P(c):
    poly = Polynomial([c["a1"], 2*c["a11"], 3*c["a111"], 4*c["a1111"]])
    return np.sqrt(max(positive_roots(poly)))


def orthorhombic_point(c):
    F = Polynomial(reduced_coefficients(c)[0])
    s = max(positive_roots(F.deriv()))
    return np.array([np.sqrt(s), np.sqrt(s), 0.0])


def monoclinic_saddle(c):
    F, A, B = reduced_coefficients(c)
    F, A = Polynomial(F), Polynomial(A)
    found = []
    for s in positive_roots(F.deriv() - A * A.deriv() / (2*B)):
        q = -A(s) / (2*B)
        if 0 < q < s*s:
            found.append((s, q))
    assert len(found) == 1
    s, q = found[0]
    return np.array([np.sqrt(s + np.sqrt(q)), np.sqrt(s - np.sqrt(q)), 0.0])


def lowest_at_angle(phi, c):
    """Minimum of f over |P| at a fixed in-plane direction (numerical)."""
    n = np.array([np.cos(phi), np.sin(phi), 0.0])
    return minimize_scalar(lambda r: free_energy(r*n, c), bounds=(0.15, 0.40),
                           method="bounded", options={"xatol": 1e-10}).fun


def scanned_barrier(c):
    top = minimize_scalar(lambda a: -lowest_at_angle(a, c),
                          bounds=(0.2, np.pi/4), method="bounded",
                          options={"xatol": 1e-8})
    return -top.fun - lowest_at_angle(0.0, c)


def hessian_eigenvalues(P, c, h=5e-4):
    H = np.zeros((3, 3))
    e = np.eye(3) * h
    for i in range(3):
        for j in range(3):
            H[i, j] = (free_energy(P + e[i] + e[j], c)
                       - free_energy(P + e[i] - e[j], c)
                       - free_energy(P - e[i] + e[j], c)
                       + free_energy(P - e[i] - e[j], c)) / (4*h*h)
    return np.linalg.eigvalsh(H)


# Symbolic test of the reduced form against the full polynomial.
sym = dict(zip(NAMES, sp.symbols(NAMES)))
s_, d_ = sp.symbols("s d", positive=True)
Fs, As, Bs = reduced_coefficients(sym)
reduced = (sum(k*s_**n for n, k in enumerate(Fs))
           + d_**2*sum(k*s_**n for n, k in enumerate(As)) + Bs*d_**4)
full = free_energy((sp.sqrt(s_ + d_), sp.sqrt(s_ - d_), sp.Integer(0)), sym)
assert sp.expand(full - reduced) == 0

# Stationary states and barrier at 300 K.
T = 300.0
kT = const.k * T
meV = 1e-3 * const.e
a_edge, c_edge = 0.399e-9, 0.403e-9
v = a_edge**2 * c_edge
c300 = eighth_order_set(T)
P_tet = tetragonal_P(c300)
tet = np.array([P_tet, 0.0, 0.0])
ortho = orthorhombic_point(c300)
saddle = monoclinic_saddle(c300)
f_tet, f_ortho, f_saddle = (free_energy(p, c300) for p in (tet, ortho, saddle))
barrier = f_saddle - f_tet
shortcut = f_ortho - f_tet
assert abs(f_tet - lowest_at_angle(0.0, c300)) < 1e-8 * abs(f_tet)
assert abs(f_ortho - lowest_at_angle(np.pi/4, c300)) < 1e-8 * abs(f_ortho)
assert abs(barrier / scanned_barrier(c300) - 1) < 1e-5
eig_tet = hessian_eigenvalues(tet, c300)
eig_ortho = hessian_eigenvalues(ortho, c300)
eig_saddle = hessian_eigenvalues(saddle, c300)
assert eig_tet[0] > 0 and eig_ortho[0] > 0
assert eig_saddle[0] < 0 < eig_saddle[1]
saddle_angle = np.arctan2(saddle[1], saddle[0])

# Rotation at fixed |P|: the top of the scan lies at 45 degrees.
angles = np.linspace(0, np.pi/2, 181)
rigid_curve = free_energy((P_tet*np.cos(angles), P_tet*np.sin(angles),
                           0*angles), c300) - f_tet
rigid = free_energy((P_tet/np.sqrt(2), P_tet/np.sqrt(2), 0.0), c300) - f_tet
assert abs(rigid_curve.max() / rigid - 1) < 1e-9

# Flooding search: lowest level that joins two wells anywhere in the octant.
step = 0.003
axis = np.arange(0, 115) * step
grid = np.meshgrid(axis, axis, axis, indexing="ij")
f_grid = free_energy(grid, c300)
well = int(round(P_tet / step))
low, high = f_tet, 0.0
for _ in range(14):
    level = 0.5 * (low + high)
    marks, _count = label(f_grid <= level, structure=np.ones((3, 3, 3)))
    joined = marks[well, 0, 0] > 0 and marks[well, 0, 0] == marks[0, well, 0]
    low, high = (low, level) if joined else (level, high)
flood_barrier = high - f_tet
assert abs(flood_barrier / barrier - 1) < 0.03   # finite grid spacing

# Number of cells and its meaning.
N_star = kT / (v * barrier)
edge = (N_star * v)**(1/3)


def share_outside(N, stride=1):
    """Boltzmann share farther from every axis than the saddle angle."""
    cut = (slice(None, None, stride),) * 3
    p = [g[cut] for g in grid]
    f = f_grid[cut]
    w = np.exp(-N * v * (f - f.min()) / kT)
    for g in p:
        w = np.where(g == 0, 0.5*w, w)      # mirror planes count half
    length = np.sqrt(p[0]**2 + p[1]**2 + p[2]**2)
    biggest = np.maximum(np.maximum(p[0], p[1]), p[2])
    return w[biggest < np.cos(saddle_angle) * length].sum() / w.sum()


share_1, share_10 = share_outside(N_star), share_outside(10 * N_star)
assert abs(share_outside(N_star, 2) / share_1 - 1) < 0.05
assert share_10 < share_1

# Temperature dependence.
slope = SLOPE_A1 * (saddle @ saddle - P_tet**2)
slope_numeric = (scanned_barrier(eighth_order_set(T + 0.5))
                 - scanned_barrier(eighth_order_set(T - 0.5)))
assert abs(slope_numeric / slope - 1) < 5e-3
N_at = {t: const.k * t / (v * scanned_barrier(eighth_order_set(t)))
        for t in (295.0, 305.0)}
F300, A300, _B = reduced_coefficients(c300)
s_lost = max(positive_roots(Polynomial(A300)))
a1_lost = c300["a1"] - Polynomial(F300).deriv()(s_lost) / 2
T_lost = T_ZERO + a1_lost / SLOPE_A1
for shift, stable in ((-2.0, True), (2.0, False)):
    c_near = eighth_order_set(T_lost + shift)
    assert (hessian_eigenvalues(orthorhombic_point(c_near), c_near)[0] > 0) == stable


def transition_temperatures(coefficients):
    t_o = brentq(lambda t: lowest_at_angle(0.0, coefficients(t))
                 - lowest_at_angle(np.pi/4, coefficients(t)), 250, 300)
    t_c = brentq(lambda t: lowest_at_angle(0.0, coefficients(t)), 380, 415)
    return t_o, t_c


T_eight = transition_temperatures(eighth_order_set)
T_six = transition_temperatures(sixth_order_set)
for t_o, t_c in (T_eight, T_six):           # rough known ranges
    assert 270 < t_o < 290 and 385 < t_c < 405
barrier_six = scanned_barrier(sixth_order_set(T))
N_six = kT / (v * barrier_six)

# Neglected effect 1: strain held at its tetragonal value.
Q11, Q12, Q44 = 0.10, -0.034, 0.029         # m^4/C^2, tensor shear strain
c11, c12, c44 = 178e9, 96e9, 122e9          # Pa


def spontaneous_strain(P):
    e = Q44 * np.outer(P, P)
    for i in range(3):
        e[i, i] = Q11 * P[i]**2 + Q12 * (P @ P - P[i]**2)
    return e


de = spontaneous_strain(saddle) - spontaneous_strain(tet)
clamped = (0.5*c11*(de[0, 0]**2 + de[1, 1]**2 + de[2, 2]**2)
           + c12*(de[0, 0]*de[1, 1] + de[1, 1]*de[2, 2] + de[2, 2]*de[0, 0])
           + 2*c44*(de[0, 1]**2 + de[1, 2]**2 + de[2, 0]**2))
I3 = np.eye(3)
stiffness = (c12*np.einsum("ij,kl->ijkl", I3, I3)
             + c44*(np.einsum("ik,jl->ijkl", I3, I3)
                    + np.einsum("il,jk->ijkl", I3, I3)))
for i in range(3):
    stiffness[i, i, i, i] += c11 - c12 - 2*c44
assert abs(0.5*np.einsum("ij,ijkl,kl", de, stiffness, de) / clamped - 1) < 1e-10
N_clamped = kT / (v * (barrier + clamped))

# Neglected effect 2: screening charge frozen while P turns (sphere).
dP = np.linalg.norm(saddle - tet)
frozen_charge = dP**2 / (6 * const.epsilon_0)
E_in = dP / (3 * const.epsilon_0)
outside, _err = dblquad(lambda u, r: 2*np.pi*(1 + 3*u*u) / r**4,
                        1, np.inf, -1, 1)
field_energy = 0.5*const.epsilon_0*E_in**2 * (1 + outside / (4*np.pi/3))
assert abs(field_energy / frozen_charge - 1) < 1e-6

# Neglected effect 3: rotated cube inside an unrotated crystal.
gradient_coefficient, wall_width = 1e-10, 1e-9   # J m^3/C^2 and m, rough
gradient_cost = (6 * edge**2 * wall_width
                 * 0.5 * gradient_coefficient * (dP / wall_width)**2)

print("INPUTS")
for name in NAMES:
    print(f"{name} at 300 K = {c300[name]:.4g} SI (J/m3 per power of C/m2)")
print(f"a1 slope = {SLOPE_A1:.4g} J m/(C2 K); a1 = 0 at {T_ZERO:.2f} K")
print(f"cell edges = {a_edge*1e9:.3f}, {c_edge*1e9:.3f} nm; v = {v*1e27:.5f} nm3")
print(f"kT = {kT/meV:.3f} meV")
print("STATES AT 300 K")
print(f"tetragonal P = {100*P_tet:.2f} uC/cm2; f = {f_tet/1e3:.1f} kJ/m3")
print(f"orthorhombic P1 = P2 = {100*ortho[0]:.2f} uC/cm2")
print(f"orthorhombic |P| = {100*np.linalg.norm(ortho):.2f} uC/cm2")
print(f"orthorhombic f = {f_ortho/1e3:.1f} kJ/m3")
print(f"saddle P1, P2 = {100*saddle[0]:.2f}, {100*saddle[1]:.2f} uC/cm2")
print(f"saddle |P| = {100*np.linalg.norm(saddle):.2f} uC/cm2")
print(f"saddle angle from axis = {np.degrees(saddle_angle):.1f} degrees")
print(f"saddle s = {saddle @ saddle/2:.5f} C2/m4")
print(f"saddle q = {((saddle[0]**2-saddle[1]**2)/2)**2:.3e} C4/m8")
print(f"saddle f = {f_saddle/1e3:.1f} kJ/m3")
print("Hessian eigenvalues, 1e7 J m/C2:")
for name, eig in (("tetragonal", eig_tet), ("orthorhombic", eig_ortho),
                  ("saddle", eig_saddle)):
    print(f"  {name}: " + ", ".join(f"{x/1e7:.2f}" for x in eig))
print("BARRIER AND CELL NUMBER")
print(f"barrier density = {barrier/1e3:.1f} kJ/m3")
print(f"flooding search = {flood_barrier/1e3:.1f} kJ/m3")
print(f"orthorhombic shortcut = {shortcut/1e3:.1f} kJ/m3")
print(f"orthorhombic well depth = {(f_saddle-f_ortho)/1e3:.2f} kJ/m3")
print(f"fixed-|P| barrier = {rigid/1e3:.1f} kJ/m3")
print(f"barrier per cell = {barrier*v/meV:.4f} meV = {barrier*v:.3e} J")
print(f"N* = {N_star:.0f} cells; cube edge = {edge*1e9:.2f} nm")
print(f"N* from shortcut = {kT/(v*shortcut):.0f}; fixed |P| = {kT/(v*rigid):.0f}")
print(f"time share outside tetragonal wells: N* {share_1:.3f}; 10 N* {share_10:.4f}")
print("TEMPERATURE AND COEFFICIENTS")
print(f"barrier slope = {slope/1e3:.2f} kJ/(m3 K) = {100*slope/barrier:.1f} %/K")
print(f"N* at 295 K = {N_at[295.0]:.0f}; at 305 K = {N_at[305.0]:.0f}")
print(f"orthorhombic well vanishes at {T_lost:.1f} K")
print(f"eighth-order set: T-O {T_eight[0]:.1f} K, T-cubic {T_eight[1]:.1f} K")
print(f"sixth-order set: T-O {T_six[0]:.1f} K, T-cubic {T_six[1]:.1f} K")
print(f"sixth-order set: barrier {barrier_six/1e3:.1f} kJ/m3, N* = {N_six:.0f}")
print("NEGLECTED EFFECTS")
print(f"Q11, Q12, Q44 = {Q11}, {Q12}, {Q44} m4/C2")
print(f"c11, c12, c44 = {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"clamped strain adds {clamped/1e3:.0f} kJ/m3 = {clamped/barrier:.1f} barriers")
print(f"N for which reaching the free saddle costs kT with that clamping = {N_clamped:.0f} cells")
print(f"|change of P| to saddle = {100*dP:.2f} uC/cm2")
print(f"frozen charge (vacuum background permittivity) adds {frozen_charge/1e6:.0f} MJ/m3 = {frozen_charge/barrier:.0f} barriers")
print(f"rough gradient coefficient = {gradient_coefficient:.0e} J m3/C2")
print(f"rough wall width = {wall_width*1e9:.0f} nm")
print(f"gradient cost at the faces alone of embedded N* cube = {gradient_cost/kT:.0f} kT")
print("done: every assertion held")
```

Printed output:

```
INPUTS
a1 at 300 K = -3.635e+07 SI (J/m3 per power of C/m2)
a11 at 300 K = -2.097e+08 SI (J/m3 per power of C/m2)
a12 at 300 K = 7.974e+08 SI (J/m3 per power of C/m2)
a111 at 300 K = 1.294e+09 SI (J/m3 per power of C/m2)
a112 at 300 K = -1.95e+09 SI (J/m3 per power of C/m2)
a123 at 300 K = -2.5e+09 SI (J/m3 per power of C/m2)
a1111 at 300 K = 3.863e+10 SI (J/m3 per power of C/m2)
a1112 at 300 K = 2.529e+10 SI (J/m3 per power of C/m2)
a1122 at 300 K = 1.637e+10 SI (J/m3 per power of C/m2)
a1123 at 300 K = 1.367e+10 SI (J/m3 per power of C/m2)
a1 slope = 4.124e+05 J m/(C2 K); a1 = 0 at 388.15 K
cell edges = 0.399, 0.403 nm; v = 0.06416 nm3
kT = 25.852 meV
STATES AT 300 K
tetragonal P = 25.93 uC/cm2; f = -2209.4 kJ/m3
orthorhombic P1 = P2 = 20.84 uC/cm2
orthorhombic |P| = 29.48 uC/cm2
orthorhombic f = -2039.1 kJ/m3
saddle P1, P2 = 23.36, 16.54 uC/cm2
saddle |P| = 28.62 uC/cm2
saddle angle from axis = 35.3 degrees
saddle s = 0.04097 C2/m4
saddle q = 1.848e-04 C4/m8
saddle f = -2029.6 kJ/m3
Hessian eigenvalues, 1e7 J m/C2:
  tetragonal: 3.23, 3.23, 59.17
  orthorhombic: 1.79, 5.45, 31.97
  saddle: -2.19, 4.86, 38.32
BARRIER AND CELL NUMBER
barrier density = 179.8 kJ/m3
flooding search = 180.2 kJ/m3
orthorhombic shortcut = 170.4 kJ/m3
orthorhombic well depth = 9.45 kJ/m3
fixed-|P| barrier = 326.5 kJ/m3
barrier per cell = 0.0720 meV = 1.154e-23 J
N* = 359 cells; cube edge = 2.85 nm
N* from shortcut = 379; fixed |P| = 198
time share outside tetragonal wells: N* 0.317; 10 N* 0.0002
TEMPERATURE AND COEFFICIENTS
barrier slope = 6.05 kJ/(m3 K) = 3.4 %/K
N* at 295 K = 421; at 305 K = 310
orthorhombic well vanishes at 309.1 K
eighth-order set: T-O 281.2 K, T-cubic 398.1 K
sixth-order set: T-O 282.5 K, T-cubic 392.3 K
sixth-order set: barrier 192.6 kJ/m3, N* = 335
NEGLECTED EFFECTS
Q11, Q12, Q44 = 0.1, -0.034, 0.029 m4/C2
c11, c12, c44 = 178, 96, 122 GPa
clamped strain adds 937 kJ/m3 = 5.2 barriers
N for which reaching the free saddle costs kT with that clamping = 58 cells
|change of P| to saddle = 16.74 uC/cm2
frozen charge (vacuum background permittivity) adds 528 MJ/m3 = 2935 barriers
rough gradient coefficient = 1e-10 J m3/C2
rough wall width = 1 nm
gradient cost at the faces alone of embedded N* cube = 16 kT
done: every assertion held
```
